Choosing the reference temperature in an Arrhenius fit of etch selectivity

**What the setting does**

A program that fits an Arrhenius law may let the user choose a reference temperature. This guide treats that setting for the selectivity of a wet etch, the ratio S = R_A/R_B of the etch rates of two films in the same bath. The best general choice is T₀, defined by

1/T₀ = Σ wᵢ(1/Tᵢ) / Σ wᵢ,  wᵢ = 1/σᵢ²,

where σᵢ is the standard deviation of ln S at temperature Tᵢ. With this choice the fitted selectivity at T₀ and the fitted energy difference have uncorrelated errors. In any fixed unit of inverse temperature, the least-squares problem also has the smallest condition number that a shift of origin can give.

The setting changes neither the fitted line nor the error of the energy. It also leaves the correlation between the energy and the infinite-temperature prefactor as it was. What it does is replace that prefactor, as a fit parameter, by a selectivity inside the measured range.

**The model and its assumptions**

Let each rate follow an Arrhenius law with a constant prefactor, R = R∞ exp(−E/k_BT). Dividing the two laws and taking the logarithm gives

ln S = ln A − ΔE x,  x = 1/(k_BT),

with A the ratio of the prefactors and ΔE = E_A − E_B. A negative ΔE means that the selectivity falls on heating. Energies are in eV, so x is in 1/eV.

The temperatures are taken as known, and at least two differ. The errors of y = ln S are independent, with zero mean and known σᵢ. For any origin x_r, adding and subtracting ΔE x_r gives

ln S = L − ΔE(x − x_r),  L = ln A − ΔE x_r.

L is the logarithm of the selectivity at the reference temperature 1/(k_B x_r). The usual form is x_r = 0, an infinite reference temperature, where L = ln A. Since (ln A, ΔE) and (L, ΔE) determine each other, every origin describes the same set of lines, and the best line is the same for all.

**The normal equations for any origin**

Write W = Σwᵢ and ⟨f⟩ = Σwᵢfᵢ/W. Define

m = ⟨x⟩,  s² = ⟨(x − m)²⟩,  d = m − x_r,  v = x − x_r.

Then ⟨v⟩ = d. Since v = (x − m) + d and ⟨x − m⟩ = 0, also ⟨v²⟩ = s² + d². The fit minimises

χ² = Σ wᵢ(yᵢ − L + ΔE vᵢ)².

Setting the derivatives with respect to L and ΔE to zero, and dividing each by 2W, gives

L − d ΔE = ⟨y⟩
−d L + (d² + s²) ΔE = −⟨vy⟩.

The normal matrix is therefore

M = W [[1, −d], [−d, d² + s²]],

where the inner brackets are rows. Its determinant is W²(d² + s² − d²) = W²s², whatever the origin.

For x_r = m we have d = 0 and v = u = x − m. The equations separate:

L = ln S₀ = ⟨y⟩,  ΔE = −⟨uy⟩/s².

The first parameter is a weighted mean and the second a weighted slope. The old prefactor follows from ln A = ln S₀ + m ΔE.

**Where the correlation comes from**

Let X be the matrix with rows (1, −vᵢ) and Ω the diagonal matrix of the weights, so that M = XᵀΩX. The estimates are M⁻¹XᵀΩy. The covariance matrix of y is Ω⁻¹, so that of the estimates is

M⁻¹XᵀΩ Ω⁻¹ ΩX M⁻¹ = M⁻¹ M M⁻¹ = M⁻¹.

Inverting the two-by-two matrix gives

M⁻¹ = (1/(W s²)) [[d² + s², d], [d, 1]].

The diagonal holds the variances of L and ΔE. Dividing the off-diagonal element by the square root of their product gives the correlation

ρ = d/√(d² + s²).

It is zero if and only if d = 0, that is, x_r = m. The variance of ΔE is 1/(W s²) for every origin, so centring does not make the energy more precise. The variance of L is (1 + d²/s²)/W, which is least at the centre.

The geometry explains the sign. The fitted line pivots about the centre of the data. If noise makes ΔE too large, the line falls too steeply with x and meets the distant axis x = 0 too high, so ln A is too large as well. When the temperature range is narrow compared with T₀, s is much smaller than m and ρ at x_r = 0 approaches +1.

This has a consequence for comparing repeated fits. At x_r = 0 the covariance divided by the variance of ΔE is m. If repeats of one experiment differ by noise alone, a plot of ln A against ΔE therefore scatters about a line of slope m = 1/(k_BT₀). Such a line by itself is no evidence of a physical link between prefactor and energy.

**What happens to the condition number**

The condition number κ is the ratio of the larger to the smaller singular value of the weighted design matrix, whose rows are √wᵢ(1, −vᵢ). Call these values a and b. Their squares are the eigenvalues of M, so a² + b² is its trace and ab the square root of its determinant. Hence

κ + 1/κ = (a² + b²)/(ab) = (1 + d² + s²)/s.

Here d and s are plain numbers in the chosen unit. For κ ≥ 1 the left side increases with κ, so κ is least where d² is least, at d = 0. There the right side is s + 1/s, and

κ = max(s, 1/s).

This value still depends on the unit. Dividing u by s makes the spread equal to 1 and gives κ = 1, the smallest value possible.

Scaling without centring does less. Multiply the second column of the uncentred matrix by c and let q² = m² + s². Trace and determinant now give

κ + 1/κ = (1 + c²q²)/(cs) = (1/c + cq²)/s.

The product of the two terms in the last bracket is fixed at q², so their sum is least when they are equal, at c = 1/q. The minimum is 2q/s. With r = m/q, the correlation at x_r = 0, we have s/q = √(1 − r²), so κ + 1/κ = 2/√(1 − r²). The solution with κ ≥ 1 is

κ = √((1 + r)/(1 − r)).

This is the part of the ill-conditioning that belongs to the correlation. No choice of unit removes it, but centring does.

**Worked example: AlN beside an SiO₂ mask in KOH**

An AlN film is etched in about 2 mol/L KOH beside an SiO₂ film. The rough inputs at 60 °C are rates of 50 and 0.25 nm/min, with activation energies of 0.65 and 0.85 eV. The true ΔE of the model is thus −0.20 eV. The nine selectivities, from 40 to 80 °C, are simulated with random errors and are not measurements. They are listed in the numerical output.

Each rate has a relative repeatability error of 0.03. The oxide loss in 60 min has a further thickness error of 0.2 nm. At 40 °C the loss expected from the model is 2.26 nm, so

σ = √(0.03² + 0.03² + (0.2/2.26)²) ≈ 0.098.

At 80 °C the loss is 80 nm and σ is 0.0425. The corresponding weights are about 104 and 554, so the cold point counts for about a fifth of the hot one.

The weighted sums give W = 3795, m = 34.42 1/eV and s = 1.156 1/eV. The reference temperature is T₀ = 337.1 K, or 64.0 °C. The centred fit gives

ln S₀ = 5.237 ± 0.016, so S₀ = 188
ΔE = −0.197 ± 0.014 eV.

The errors are 1/√W and 1/(s√W). The value of χ² is 10.5 for 7 degrees of freedom. For Gaussian errors its expected value is 7 with a standard deviation of √14 ≈ 3.7, so the scatter is compatible with the assumed σᵢ.

Returning to infinite temperature gives

ln A = 5.237 + 34.42 × (−0.1969) = −1.54,

with an error of 0.016 × √(1 + (34.42/1.156)²) ≈ 0.48. One standard deviation is thus a factor of 1.6 in A, but 1.6 % in S₀. The data have not improved; the second number is asked for where the data lie.

The correlation of ln A with ΔE is 0.99944 by the formula. In 40 000 simulated repeats of the experiment it is 0.99943. For ln S₀ and ΔE the repeats give 0.005, which is the sampling error expected for zero correlation, 1/√40000. An origin at the middle of the temperature list, 60 °C, leaves a correlation of −0.34.

**Reading the condition numbers**

With x in 1/eV, centring lowers κ from 1027 to 1.16. Normal equations square these values, to 1.1 × 10⁶ and 1.34. Scaling alone does less: the best scaling without centring gives κ = 59.6, a fall by a factor of 17 instead of about 890. Centring and scaling together give 1.

With 1/T in 1/K as the variable, the picture changes. The condition number is 10039.8 before centring and 10039.7 after. The reason is in the formula: m is now 1/T₀ ≈ 0.003, so its square hardly adds to the 1 in the numerator, while the small s in the denominator remains. The correlation, which does not depend on the unit, is removed all the same. A large κ after centring is then a matter of units, and scaling cures it.

Rounding shows what this means in practice. Eliminating L from the uncentred normal equations gives

ΔE = −(⟨xy⟩ − m⟨y⟩)/(⟨x²⟩ − m²).

In the numerator, two numbers near 34.4 × 5.24 ≈ 180 leave a difference of size 0.197 × 1.156² ≈ 0.26. In the denominator, two numbers near 1185 leave 1.34. About three digits are lost in each. In single precision, over 400 simulated data sets, the rms rounding error of ΔE is 2 to 3 × 10⁻⁵ eV uncentred and about 1 × 10⁻⁷ eV centred, relative to a double-precision solution of the same rounded data. The leading digit depends on the order of the sums and of the elimination.

Even the larger error is several hundred times smaller than the statistical error of 0.014 eV. For this small problem centring is therefore not needed to obtain the right line. In double precision an uncentred solution by singular values agrees with the centred one to better than one part in 10⁸. The practical gain here lies in how the parameters and their errors can be used.

**Predicting a selectivity**

For a process at x, the prediction is ln S = ln S₀ − ΔE(x − m). The two errors are uncorrelated, so their variances add:

var(ln S) = [1 + (x − m)²/s²]/W.

At 70 °C, x − m = 33.82 − 34.42 = −0.60 1/eV. The prediction is

ln S = 5.237 − 0.197 × 0.60 = 5.12, or S = 167,

with an error of 0.018 in ln S, about 1.8 % of S.

The pair (ln A, ΔE) gives the same error if its covariance is kept. If only the two separate errors are passed on, the result is √(0.484² + (33.82 × 0.0140)²) ≈ 0.68, which is 37 times too large. With the centred pair there is no covariance to lose. The formula also shows the cost of extrapolation: far outside the range the error grows in proportion to |x − m|/s. It contains no allowance for a change of etch mechanism.

**When the weights are wrong**

The cancellation is guaranteed when the weights of the fit, and of the mean used as origin, are proportional to 1/σᵢ². With other weights it generally fails. Suppose instead that n points with unequal errors are fitted without weights and centred at the plain mean of x. Now u = x − x̄, L = Σy/n and ΔE = −Σuy/Σu². Since the yᵢ are independent,

cov(L, ΔE) = −Σuσ²/(n Σu²)
var L = Σσ²/n²,  var ΔE = Σu²σ²/(Σu²)².

The correlation is therefore

ρ = −Σuσ²/√(Σσ² Σu²σ²).

It vanishes for equal errors, because Σu = 0. Here the large errors sit at the cold end, where u is positive, and ρ = −0.49.

**How far the example can be trusted**

The rates and energies are rough values for a real kind of etch, and the AlN rate varies strongly with film quality. If a different film changes that rate by the same factor f at every temperature, ln S₀ shifts by ln f and ΔE stays. A film that etches twice as fast would have S₀ near 376 instead of 188, a change far beyond the 1.6 % statistical error. The quoted error thus belongs to one film and one bath. Changes of bath composition during the run are left out and have not been sized.

Of the effects on ΔE that were sized, the largest is that of a temperature-dependent prefactor ratio. If A is proportional to T, ln S gains a term ln T = −ln(k_B x), whose slope in x is −1/x. Near the centre this acts as an extra energy of 1/m = k_BT₀ = 0.029 eV, and the fit does shift by 0.029 eV. That is twice the statistical error. The curvature left in ln S is at most 0.002, far below the smallest σ of 0.0425, so these data cannot reveal it. ΔE is therefore an apparent energy difference, and reading it as a difference of barriers needs separate knowledge of the prefactors.

The other sized effects are small:

- Hydroxide transport through an assumed 50 μm liquid layer, with an assumed diffusion coefficient of 5 × 10⁻⁹ m²/s, would cap the AlN rate near 1.5 × 10⁵ nm/min, against 180 nm/min at 80 °C. If one hydroxide ion is used per AlN unit and the surface rate is proportional to hydroxide concentration, ΔE shifts by −0.0003 eV. The shift grows with the layer thickness: a 500 μm layer, as in a poorly stirred bath, gives −0.003 eV.
- Taking the logarithm of noisy rates shifts ΔE by −0.0004 eV when the weights come from the model oxide losses. With weights computed from the measured losses, as in practice, the shift is about +0.0007 eV.
- Raising all temperatures by 0.5 K, as for a thermometer offset, shifts it by −0.0006 eV.
- Near T₀, a bath fluctuation of 0.1 K adds an error of about 0.002 to ln S if both films feel it together, because only the difference of the energies enters. If the films are etched separately, the error there is about 0.011, which should be added in quadrature to σ. A shared 60 min etch would remove about 11 μm of AlN at 80 °C, so a thinner film needs a shorter etch and shares only part of the temperature history of the oxide.

**Guidance for the setting**

Use T₀ from the weighted mean of 1/T when both parameters will be reported or passed on. Report S₀, T₀, ΔE and the two errors; under the stated assumptions these reproduce the fitted line and its uncertainty at any temperature.

If a single process temperature matters, it may serve as the reference instead. The error of L is then the prediction error at that temperature, but the covariance with ΔE must be kept for use elsewhere.

If the solver reports a large condition number after centring, divide the centred variable by s, and multiply the fitted slope parameter by 1/s to recover ΔE. If the error of ΔE itself is too large, no reference temperature will help. Its value, 1/(s√W), falls with more precise rates, or when points away from T₀ are added to the existing ones. Spreading the same number of points over a wider range helps only if the outer points are precise enough. In the example, moving points to colder baths can even raise the error, because the small oxide losses there are poorly measured.

Computed values

```
Inputs: E AlN 0.65 eV, E SiO2 0.85 eV, true dE -0.20 eV
Rates at 60 C: AlN 50.0 nm/min, SiO2 0.25 nm/min
Oxide etch time 60 min, thickness error 0.2 nm
Relative repeatability of each rate 0.03
T (C), x (1/eV), oxide loss (nm), S, sigma of ln S
40  37.0574  2.26  345.2  0.0980
45  36.4750  3.71  310.9  0.0686
50  35.9106  6.00  264.0  0.0540
55  35.3635  9.55  212.4  0.0473
60  34.8327  15.00  188.0  0.0445
65  34.3177  23.24  180.9  0.0433
70  33.8176  35.55  169.4  0.0428
75  33.3319  53.72  151.4  0.0426
80  32.8600  80.22  145.6  0.0425
Total weight W = 3795.4
Weighted mean m = 34.4216 1/eV, spread s = 1.1559 1/eV
Reference temperature T0 = 337.13 K = 63.98 C
ln S0 = 5.2372 +- 0.0162, S0 = 188.1
dE = -0.1969 +- 0.0140 eV
ln A = -1.541 +- 0.484, A = 0.214
chi-square = 10.52 for 7 degrees of freedom
Correlation (ln A, dE): formula 0.999437, simulated 0.999431
Correlation (ln S0, dE): simulated 0.0050
Number of simulated experiments 40000
Correlation with origin at 60 C: -0.3351
Correlation, unweighted centred fit: -0.4900
Condition number, x in 1/eV, uncentred: 1027.1
Condition number, x in 1/eV, centred: 1.1559
Squares of these two: 1.055e+06, 1.3360
Condition number, best scaling, uncentred: 59.58
Condition number, centred and scaled: 1.000000
Condition number, 1/T in 1/K, uncentred: 10039.81
Condition number, 1/T in 1/K, centred: 10039.72
Single-precision rms error of dE, uncentred: 3.1e-05 eV
Single-precision rms error of dE, centred: 9.4e-08 eV
Prediction at 70 C: S = 167.1, error of ln S 0.0183
Same error with covariance of ln A and dE dropped: 0.678
Prefactor ratio ~ T: dE shift 0.0289 eV, kB*T0 0.0291 eV
  largest curvature left in ln S: 1.8e-03
Transport: D 5e-09 m2/s, c 2000 mol/m3, layer 50 um
  AlN rate ceiling 1.51e+05 nm/min, at 80 C 180 nm/min
  dE shift from transport -2.9e-04 eV
Logarithm bias: dE shift -4.2e-04 eV
Thermometer offset 0.5 K: dE shift -5.9e-04 eV
Bath fluctuation 0.1 K, error of ln S: shared 0.0020, separate 0.0109
```
